# Why LDA anions H⁻ and F⁻ lose part of an electron: test program

```python
# Result under test: with LDA the energy E(Z+f) of H and F, as a function of the
# added charge f, has its minimum at f_c < 1, so the anion HOMO is positive in a
# compact basis; with very diffuse functions the charge 1-f_c escapes.  LDA
# energies on Hartree-Fock (HF) densities give positive affinities; the HF density
# of H- stays bound because both electrons are made to share one orbital.
# Symbols: P density matrices [spin][s or p block]; p blocks are per magnetic
# component; F Fock matrices; eps orbital energy; A electron affinity.
# Hartree atomic units throughout; spherical densities on a radial grid.
import numpy as np
from scipy.linalg import eigh
from scipy.optimize import brentq, minimize, minimize_scalar
from scipy.constants import physical_constants
from pyscf import gto, scf, dft, ci, cc, lib
from pyscf.dft import libxc

lib.num_threads(1)
XC = 'lda,vwn'
EV = physical_constants['Hartree energy in eV'][0]


def make_mol(symbol, exponents, charge):
    shells = [[l, [float(a), 1.0]] for l in sorted(exponents) for a in exponents[l]]
    spin = 1 if charge == 0 else 0
    return gto.M(atom=symbol + ' 0 0 0', basis={symbol: shells},
                 charge=charge, spin=spin, verbose=0)


def orthonormal(Y, S=None):
    """Orthonormalize columns; also return the inverse of their Gram matrix."""
    gram = Y.T @ Y if S is None else Y.T @ S @ Y
    return Y @ np.linalg.inv(np.linalg.cholesky(gram)).T, np.linalg.inv(gram)


class RadialAtom:
    """Spherical spin-polarized LDA in a basis of s and p Gaussians."""

    def __init__(self, symbol, s_exps, p_exps):
        self.mol = mol = make_mol(symbol, {0: s_exps, 1: p_exps}, 0)
        ns, n = len(s_exps), mol.nao
        self.s = slice(0, ns)
        self.p = [slice(ns + m, n, 3) for m in range(3)]
        blocks = [self.s, self.p[2]]
        S = mol.intor('int1e_ovlp')
        kinetic, nuclear = mol.intor('int1e_kin'), mol.intor('int1e_nuc')
        h, screened = kinetic + nuclear, kinetic + 0.7 * nuclear
        self.S = [S[b, b].copy() for b in blocks]
        self.h = [h[b, b].copy() for b in blocks]
        self.guess = [screened[b, b].copy() for b in blocks]
        eri = mol.intor('int2e').reshape(n, n, n, n)
        self.coul = [[eri[b, b, self.s, self.s].copy(),
                      sum(eri[b, b, m, m] for m in self.p)] for b in blocks]
        a_min = min(list(s_exps) + list(p_exps))
        t = np.arange(np.log(1e-5), np.log(8 / np.sqrt(a_min)), 0.04)
        self.r = np.exp(t)
        self.w = 4 * np.pi * self.r**3 * 0.04
        xyz = np.zeros((len(t), 3))
        xyz[:, 2] = self.r
        ao = mol.eval_gto('GTOval_sph', xyz)
        self.ao = [ao[:, b].copy() for b in blocks]

    def density(self, P):
        rho = [sum(((self.ao[b] @ P[k][b]) * self.ao[b]).sum(1) for b in (0, 1))
               for k in (0, 1)]
        return np.maximum(np.array(rho), 0.0)

    def evaluate(self, P):
        """LDA energy and Fock matrices of given density matrices."""
        total = [P[0][b] + P[1][b] for b in (0, 1)]
        J = [np.tensordot(self.coul[b][0], total[0], 2)
             + np.tensordot(self.coul[b][1], total[1], 2) for b in (0, 1)]
        rho = self.density(P)
        exc, vxc = libxc.eval_xc(XC, rho, spin=1, deriv=1)[:2]
        energy = self.w @ (rho.sum(0) * exc)
        for b, components in ((0, 1), (1, 3)):
            energy += components * np.sum(total[b] * (self.h[b] + J[b] / 2))
        F = [[self.h[b] + J[b]
              + (self.ao[b].T * (self.w * vxc[0][:, k])) @ self.ao[b] / (1, 3)[b]
              for b in (0, 1)] for k in (0, 1)]
        return energy, F

    def start_orbitals(self, occ):
        """Lowest orbitals of a screened nucleus."""
        orb = [[None, None], [None, None]]
        for k in (0, 1):
            for b in (0, 1):
                m = occ[k][b][0]
                orb[k][b] = (eigh(self.guess[b], self.S[b])[1][:, :m] if m
                             else np.zeros((len(self.S[b]), 0)))
        return orb

    def minimize(self, occ, start):
        """Minimize the energy over orbitals; occ[spin][block] = (how many radial
        orbitals, occupation of each per magnetic component)."""
        active = [(k, b) for k in (0, 1) for b in (0, 1) if occ[k][b][0]]
        orb = [[start[k][b][:, :occ[k][b][0]] for b in (0, 1)] for k in (0, 1)]
        for k, b in active:
            orb[k][b] = orthonormal(orb[k][b], self.S[b])[0]

        def from_orbitals(orb):
            return self.evaluate([[occ[k][b][1] * orb[k][b] @ orb[k][b].T
                                   for b in (0, 1)] for k in (0, 1)])

        for _ in range(6):
            F = from_orbitals(orb)[1]
            frame, scale, x0 = {}, {}, []
            for kb in active:
                k, b = kb
                e, U = eigh(F[k][b], self.S[b])
                e_occ, R = np.linalg.eigh(orb[k][b].T @ F[k][b] @ orb[k][b])
                Y = U.T @ self.S[b] @ orb[k][b] @ R
                gap = abs(e[:, None] - e_occ[None, :]) + 0.1
                frame[kb] = U
                scale[kb] = 1 / np.sqrt(2 * occ[k][b][1] * gap)
                x0.append((Y / scale[kb]).ravel())

            def unpack(x):
                new, parts, at = [list(o) for o in orb], {}, 0
                for kb in active:
                    D = scale[kb]
                    Y = x[at:at + D.size].reshape(D.shape) * D
                    at += D.size
                    Q, inverse = orthonormal(Y)
                    parts[kb] = (Y, Q, inverse)
                    new[kb[0]][kb[1]] = frame[kb] @ Q
                return new, parts

            def objective(x):
                new, parts = unpack(x)
                energy, F = from_orbitals(new)
                grad = []
                for kb in active:
                    k, b = kb
                    Y, Q, inverse = parts[kb]
                    G = frame[kb].T @ (F[k][b] @ (frame[kb] @ (Y @ inverse)))
                    G = 2 * occ[k][b][1] * (1, 3)[b] * (G - Q @ (Q.T @ G))
                    grad.append((G * scale[kb]).ravel())
                return energy, np.concatenate(grad)

            opt = minimize(objective, np.concatenate(x0), jac=True, method='BFGS',
                           options={'gtol': 1e-6, 'maxiter': 250})
            orb = unpack(opt.x)[0]
            steepest = abs(opt.jac).max()
            if steepest < 3e-6:
                break
        assert steepest < 3e-5, 'LDA energy minimum not reached'
        energy, F = from_orbitals(orb)
        P = [[occ[k][b][1] * orb[k][b] @ orb[k][b].T for b in (0, 1)] for k in (0, 1)]
        top = {(k, b): np.linalg.eigvalsh(orb[k][b].T @ F[k][b] @ orb[k][b])[-1]
               for k, b in active}
        return energy, top, P, orb

    def spherical(self, dm):
        """Blocks of a full density matrix, averaged over directions."""
        dm = np.asarray(dm)
        if dm.ndim == 2:
            dm = np.array([dm / 2, dm / 2])
        return [[d[self.s, self.s].copy(), sum(d[m, m] for m in self.p) / 3] for d in dm]


class Curve:
    """E(f) and HOMO energy along the addition of f minority-spin electrons."""

    def __init__(self, atom, occupation, block):
        self.atom, self.occupation, self.block = atom, occupation, block
        self.orb = atom.start_orbitals(occupation(0.5))
        self.solve(0.5)

    def solve(self, f):
        out = self.atom.minimize(self.occupation(f), self.orb)
        if f > 0:
            self.orb = out[3]
        return out

    def energy(self, f):
        return self.solve(f)[0]

    def homo(self, f):
        return self.solve(f)[1][(1, self.block)]


def hartree_fock(mol, dm0=None):
    mf = scf.RHF(mol) if mol.spin == 0 else scf.UHF(mol)
    mf.chkfile = None
    mf.conv_tol = 1e-10
    mf.max_cycle = 150
    mf.kernel(dm0)
    assert mf.converged
    return mf


def rhf_homo(mf):
    return mf.mo_energy[mf.mo_occ > 0].max()


def occupation_H(f):
    return [[(1, 1.0), (0, 0.0)], [(1, f) if f > 0 else (0, 0.0), (0, 0.0)]]


def occupation_F(f):
    return [[(2, 1.0), (1, 1.0)], [(2, 1.0), (1, (2 + f) / 3)]]


s_H = [0.01 * 2.5**k for k in range(13)]
s_F = [0.05 * 2.6**k for k in range(14)]
p_F = [0.03 * 2.5**k for k in range(10)]
H = RadialAtom('H', s_H, [])
Fl = RadialAtom('F', s_F, p_F)
curves = {'H': Curve(H, occupation_H, 0), 'F': Curve(Fl, occupation_F, 1)}

# --- LDA energy as a function of the added charge -------------------------
res = {}
for name, curve in curves.items():
    E0 = curve.energy(0.0)
    table = []
    for f in (0.25, 0.5, 0.75, 1.0):
        out = curve.solve(f)
        table.append((f, out[0], out[1][(1, curve.block)]))
    anion = out
    E1 = anion[0]
    print(f'{name}: LDA energy of neutral atom = {E0:.5f} hartree')
    for f, E, e in table:
        bend = E - (1 - f) * E0 - f * E1
        print(f'{name} f={f:.2f}: E-E(0)={E-E0:.5f}, E-line={bend:.5f}, HOMO={e:.5f} hartree')
        if f in (0.5, 0.75):
            assert bend < 0
    assert table[-1][2] > 0
    for f in (0.6, 0.9):
        slope = (curve.energy(f + 0.02) - curve.energy(f - 0.02)) / 0.04
        assert abs(slope - curve.homo(f)) < 3e-4
    f_root = brentq(curve.homo, 0.3, 1.0, xtol=1e-6)
    low = minimize_scalar(curve.energy, bounds=(0.3, 1.0), method='bounded',
                          options={'xatol': 1e-5})
    at_min = curve.solve(f_root)
    print(f'{name}: f_c from HOMO=0: {f_root:.4f}, from energies alone: {low.x:.4f} electrons')
    print(f'{name}: E(f_c)-E(1) = {at_min[0]-E1:.6f} hartree')
    assert abs(low.x - f_root) < 2e-3 and f_root < 0.999
    res[name] = dict(E0=E0, E1=E1, fc=f_root, Emin=at_min[0], at_min=at_min,
                     anion=anion, homo=table[-1][2])

eps_majority = res['H']['at_min'][1][(0, 0)]
print(f'H: majority-spin orbital energy at f_c = {eps_majority:.5f} hartree')
assert eps_majority < 0

# --- H- in ever more diffuse bases: does the charge escape? ---------------


def exponents_of(mol):
    return np.array([mol.bas_exp(i)[0] for i in range(mol.nbas)])


def embedding(big, small):
    return np.isclose(exponents_of(big)[:, None], exponents_of(small)[None, :],
                      rtol=1e-8).astype(float)


bound = res['H']['at_min'][3]
for extra in (4, 8, 12):
    wide = RadialAtom('H', s_H + [0.01 / 2.5**j for j in range(1, extra + 1)], [])
    M = embedding(wide.mol, H.mol)
    far = np.zeros((wide.mol.nao, 1))
    far[np.argmin(exponents_of(wide.mol))] = 1.0
    none = np.zeros((0, 0))
    E_wide, eps_wide, P_wide, _ = wide.minimize(
        occupation_H(1.0), [[M @ bound[0][0], none],
                            [0.95 * M @ bound[1][0] + 0.3 * far, none]])
    near = wide.r < 30
    charge = wide.w[near] @ wide.density(P_wide).sum(0)[near]
    homo_wide = max(eps_wide.values())
    a = exponents_of(wide.mol).min()
    print(f'H- smallest exponent {a:.1e} bohr^-2: E={E_wide:.5f}, HOMO={homo_wide:.5f}'
          f' hartree, {charge:.4f} electrons within 30 bohr')
print(f"H: E(f_c), the limit if the escaped charge spreads out = {res['H']['Emin']:.5f} hartree")
assert abs(E_wide - res['H']['Emin']) < 5e-4
assert abs(charge - 1 - res['H']['fc']) < 0.02
assert abs(homo_wide) < 2e-3

# --- Restricted Hartree-Fock anions: HOMO bound, also with diffuse functions --
# For H- this rests on the shared orbital: its HF energy lies above that of H, so
# with separate orbitals and diffuse functions the added electron would leave.
hf = {'H': hartree_fock(H.mol), 'F': hartree_fock(Fl.mol)}
hf_an = {'H': hartree_fock(make_mol('H', {0: s_H}, -1)),
         'F': hartree_fock(make_mol('F', {0: s_F, 1: p_F}, -1))}
wide_H = make_mol('H', {0: s_H + [0.01 / 2.5**j for j in range(1, 13)]}, -1)
M = embedding(wide_H, H.mol)
hf_wide = {'H': hartree_fock(wide_H, M @ np.asarray(hf_an['H'].make_rdm1()) @ M.T),
           'F': hartree_fock(make_mol('F', {0: s_F, 1: p_F + [0.03 / 2.5**j
                                                               for j in (1, 2, 3)]}, -1))}
for name in ('H', 'F'):
    e, e_wide = rhf_homo(hf_an[name]), rhf_homo(hf_wide[name])
    print(f'{name}-: HF HOMO compact basis {e:.5f}, with diffuse functions {e_wide:.5f} hartree')
    assert e < 0 and abs(e - e_wide) < 5e-4
    assert abs(hf_an[name].e_tot - hf_wide[name].e_tot) < 2e-4

# --- LDA energies on HF densities -----------------------------------------
for name, atom in (('H', H), ('F', Fl)):
    P_neutral = atom.spherical(hf[name].make_rdm1())
    P_anion = atom.spherical(hf_an[name].make_rdm1())
    R = res[name]
    R['n0'] = atom.evaluate(P_neutral)[0]
    R['n1'], R['F_hf'] = atom.evaluate(P_anion)
    R['P_hf'] = P_anion
    print(f"{name}: LDA on HF density: neutral {R['n0']:.5f}, anion {R['n1']:.5f} hartree")
    assert R['n0'] >= R['E0'] - 1e-7 and R['n1'] >= R['E1'] - 1e-7

# standard three-dimensional grid as a check, and the hole left unaveraged
ks = dft.RKS(hf_an['F'].mol, xc=XC)
ks.grids.level = 4
E_check = ks.energy_tot(dm=hf_an['F'].make_rdm1())
assert abs(E_check - res['F']['n1']) < 2e-4
ks = dft.UKS(Fl.mol, xc=XC)
ks.grids.level = 4
A_hole = ks.energy_tot(dm=hf['F'].make_rdm1()) - E_check

# --- same HF orbital of H-, two Hamiltonians; potentials far away ---------
c_hf = hf_an['H'].mo_coeff[:, 0]
eps_mixed = c_hf @ res['H']['F_hf'][0][0] @ c_hf
print(f'H-: LDA Hamiltonian expectation in the HF orbital = {eps_mixed:.5f} hartree')
assert eps_mixed > 0 > rhf_homo(hf_an['H'])


def potentials(atom, P):
    rho = atom.density(P)
    q = atom.w * rho.sum(0)
    outer = q / atom.r
    v_H = np.cumsum(q) / atom.r + outer.sum() - np.cumsum(outer)
    v_xc = libxc.eval_xc(XC, rho, spin=1, deriv=1)[1][0][:, 1]
    return -1 / atom.r + v_H + v_xc, -1 / atom.r + v_H / 2


v_lda, v_exact_x = potentials(H, res['H']['P_hf'])
i = np.argmin(abs(H.r - 15))
print(f'H-: r*v at r={H.r[i]:.2f} bohr: LDA {H.r[i]*v_lda[i]:.4f},'
      f' exact exchange {H.r[i]*v_exact_x[i]:.4f} (atomic units)')
assert H.r[i] * v_lda[i] > 0.3 and abs(H.r[i] * v_exact_x[i]) < 0.1
v_scf = potentials(H, res['H']['anion'][2])[0]
top = np.argmax(v_scf)
print(f'H-: LDA barrier top = {v_scf[top]:.5f} hartree at r = {H.r[top]:.2f} bohr')

# --- references: two-electron CI for H-, CCSD(T) for F --------------------
spd = make_mol('H', {0: s_H, 1: [0.03 * 2.5**k for k in range(5)],
                     2: [0.06 * 2.5**k for k in range(4)]}, -1)
mf = hartree_fock(spd)
pair = ci.CISD(mf)
pair.kernel()
D_ci = mf.mo_coeff @ pair.make_rdm1() @ mf.mo_coeff.T
xyz = np.zeros((len(H.r), 3))
xyz[:, 2] = H.r
ao4 = spd.eval_gto('GTOval_sph_deriv1', xyz)


def weizsacker_and_density(D):
    half = ao4[0] @ D
    n = (half * ao4[0]).sum(1)
    slope = 2 * (half * ao4[3]).sum(1)
    ok = n > 1e-14
    return H.w[ok] @ (slope[ok]**2 / (8 * n[ok])), np.maximum(n, 0)


D_hf = np.asarray(mf.make_rdm1())
T_hf = np.sum(D_hf * spd.intor('int1e_kin'))
assert abs(weizsacker_and_density(D_hf)[0] - T_hf) < 1e-5
T_s, n_ci = weizsacker_and_density(D_ci)
assert abs(H.w @ n_ci - 2) < 1e-4
exc = libxc.eval_xc(XC, np.array([n_ci / 2, n_ci / 2]), spin=1, deriv=1)[0]
E_lda_ci = (T_s + np.sum(D_ci * spd.intor('int1e_nuc'))
            + 0.5 * np.sum(D_ci * mf.get_j(spd, D_ci)) + H.w @ (n_ci * exc))
print(f'H-: CI energy {pair.e_tot:.5f}, LDA energy on CI density {E_lda_ci:.5f} hartree')
assert abs(E_lda_ci - res['H']['n1']) < 0.01


def ccsd_t(charge):
    mol = gto.M(atom='F 0 0 0', basis='aug-cc-pvtz', charge=charge,
                spin=1 + charge, verbose=0)
    solver = cc.CCSD(hartree_fock(mol), frozen=1)
    solver.kernel()
    assert solver.converged
    return solver.e_tot + solver.ccsd_t()


reference = {'H': hf['H'].e_tot - pair.e_tot, 'F': ccsd_t(0) - ccsd_t(-1)}

# --- affinities -----------------------------------------------------------
for name, tolerance in (('H', 0.02), ('F', 0.06)):
    R = res[name]
    A = R['n0'] - R['n1']
    rows = [('minus LDA HOMO of anion', -R['homo']),
            ('LDA, compact basis', R['E0'] - R['E1']),
            ('LDA, minimum at f_c', R['E0'] - R['Emin']),
            ('HF total energies', hf[name].e_tot - hf_an[name].e_tot),
            ('LDA on HF densities', A),
            ('computed reference', reference[name])]
    for label, value in rows:
        print(f'A({name}) {label}: {value:.5f} hartree = {value*EV:.3f} eV')
    assert A > 0 and abs(A - reference[name]) < tolerance
print(f'A(F) LDA on HF densities, hole not averaged: {A_hole:.5f} hartree = {A_hole*EV:.3f} eV')
assert A_hole > 0
print('all good')
```

Running it gives:

```
H: LDA energy of neutral atom = -0.47867 hartree
H f=0.25: E-E(0)=-0.02819, E-line=-0.01938, HOMO=-0.08705 hartree
H f=0.50: E-E(0)=-0.04283, E-line=-0.02521, HOMO=-0.03064 hartree
H f=0.75: E-E(0)=-0.04415, E-line=-0.01771, HOMO=0.01813 hartree
H f=1.00: E-E(0)=-0.03525, E-line=0.00000, HOMO=0.04853 hartree
H: f_c from HOMO=0: 0.6494, from energies alone: 0.6494 electrons
H: E(f_c)-E(1) = -0.009828 hartree
F: LDA energy of neutral atom = -99.11170 hartree
F f=0.25: E-E(0)=-0.08019, E-line=-0.04200, HOMO=-0.25915 hartree
F f=0.50: E-E(0)=-0.13042, E-line=-0.05403, HOMO=-0.14446 hartree
F f=0.75: E-E(0)=-0.15344, E-line=-0.03885, HOMO=-0.04200 hartree
F f=1.00: E-E(0)=-0.15278, E-line=0.00000, HOMO=0.04397 hartree
F: f_c from HOMO=0: 0.8650, from energies alone: 0.8650 electrons
F: E(f_c)-E(1) = -0.003039 hartree
H: majority-spin orbital energy at f_c = -0.02997 hartree
H- smallest exponent 2.6e-04 bohr^-2: E=-0.52174, HOMO=0.00607 hartree, 1.6579 electrons within 30 bohr
H- smallest exponent 6.6e-06 bohr^-2: E=-0.52349, HOMO=0.00076 hartree, 1.6496 electrons within 30 bohr
H- smallest exponent 1.7e-07 bohr^-2: E=-0.52371, HOMO=0.00011 hartree, 1.6494 electrons within 30 bohr
H: E(f_c), the limit if the escaped charge spreads out = -0.52375 hartree
H-: HF HOMO compact basis -0.04622, with diffuse functions -0.04622 hartree
F-: HF HOMO compact basis -0.18099, with diffuse functions -0.18099 hartree
H: LDA on HF density: neutral -0.47768, anion -0.51126 hartree
F: LDA on HF density: neutral -99.09917, anion -99.24414 hartree
H-: LDA Hamiltonian expectation in the HF orbital = 0.07634 hartree
H-: r*v at r=15.29 bohr: LDA 0.8944, exact exchange -0.0000 (atomic units)
H-: LDA barrier top = 0.08955 hartree at r = 4.25 bohr
H-: CI energy -0.52737, LDA energy on CI density -0.51326 hartree
A(H) minus LDA HOMO of anion: -0.04853 hartree = -1.321 eV
A(H) LDA, compact basis: 0.03525 hartree = 0.959 eV
A(H) LDA, minimum at f_c: 0.04508 hartree = 1.227 eV
A(H) HF total energies: -0.01207 hartree = -0.328 eV
A(H) LDA on HF densities: 0.03358 hartree = 0.914 eV
A(H) computed reference: 0.02737 hartree = 0.745 eV
A(F) minus LDA HOMO of anion: -0.04397 hartree = -1.196 eV
A(F) LDA, compact basis: 0.15278 hartree = 4.157 eV
A(F) LDA, minimum at f_c: 0.15582 hartree = 4.240 eV
A(F) HF total energies: 0.04811 hartree = 1.309 eV
A(F) LDA on HF densities: 0.14496 hartree = 3.945 eV
A(F) computed reference: 0.12171 hartree = 3.312 eV
A(F) LDA on HF densities, hole not averaged: 0.14608 hartree = 3.975 eV
all good
```
